Dear colleague,

A filled electron pair on Bi(III) can push the ion off the centre of its oxygen cage. The push comes from mixing with the empty 6p states, and the stiffness of the cage resists it. Let K be the stiffness, D the gap between the filled antibonding state and the empty p states, and gu the coupling that a displacement u switches on. The centred site is then unstable if K < 4g²/D, and the ion settles at u² = 4g²/K² − D²/(4g²). The seven problems below derive both statements and apply them to a model Bi(III) site in Bi2O3. No principal quantum number enters the algebra, so it also covers a model Sn(II) site in SnO, with 5s and 5p in place of 6s and 6p.

Conventions. The vector u is the displacement of the cation relative to its cage, and u is its length. Energies refer to one site. At u = 0 the cage has full cubic symmetry, including inversion. The electrons are independent, the orbitals are orthonormal and move with their atoms, and each orbital level holds two electrons. Spin–orbit coupling is left out until Problem 6.


PROBLEM 1. Where do D and g come from?

Take the cation s orbital, the fully symmetric combination L of oxygen 2p orbitals, and the three cation p orbitals. Measured from L, the s level lies at −δ and the p levels lie at P, with δ > 0. The s–L coupling is t > 0. Four electrons fill the two states made from s and L. The displacement couples L to p; the model sets the direct s–p coupling to zero. Find the gap D, the coupling g and the stiffness K that enter the lone-pair problem.

Solution 1.

At u = 0 the s–L block has the characteristic equation

ε² + δε − t² = 0,

so its levels are

ε = −δ/2 ± W, with W = √(δ²/4 + t²).

The upper one, a, is the antibonding state, and the lower one, b, is the bonding state. The gap from a to the p levels is

D = P + δ/2 − W,

and we take D > 0. The gap from b to the p levels is D + 2W.

Next we need the oxygen weight β² of a. Shift the zero of energy to −δ/2 and call the shifted block H′. Its diagonal elements are −δ/2 and +δ/2, its off-diagonal element is t, and H′² = W². The projector on the upper state is therefore (1 + H′/W)/2. Its L–L element gives

β² = ½[1 + δ/(2W)].

The s weight of a is α² = 1 − β², which is also the oxygen weight of b.

Now displace the ion along x. Inversion turns u into −u and reverses the sign of p, but leaves L unchanged. The matrix element between L and p is thus an odd function of u. We keep its linear term, γu. Projected on a, it becomes gu with

g = βγ.

The filled state b also couples to p, with squared matrix element α²γ²u². By second-order perturbation theory its two electrons lower the energy by 2α²γ²u²/(D + 2W). This is a harmonic term. If K₀ is the stiffness with all coupling to p switched off, the stiffness left for the a–p problem is

K = K₀ − 4α²γ²/(D + 2W).

From here on the model keeps this K, which we take to be positive, as well as D and g, at every u.


PROBLEM 2. What is the energy of the displaced site?

Let u point in any direction. Find the energy E(u) relative to the centred site.

Solution 2.

Cubic symmetry makes the stiffness the same in all directions. It also makes the coupling of a to the orbitals p_x, p_y, p_z equal to g times the matching component of u. Rotate the p orbitals so that one of them points along u. That one couples to a with strength gu, and the other two do not couple.

Put the zero of energy midway between a and p. The coupled pair of orbitals then has the matrix

( −D/2   gu )
(  gu   D/2 )

with eigenvalues −S and +S, where

S = √(D²/4 + g²u²).

The two remaining p levels stay at D/2. Two electrons occupy the level −S. Their energy is −2S, compared with −D at u = 0. Adding the elastic energy gives

E(u) = Ku²/2 − 2[S − D/2].

The factor 2 in front of the bracket counts the two electrons of the pair. The energy depends on the length of u and not on its direction.


PROBLEM 3. When is the centred site unstable?

Find the condition, and decide whether a lower minimum can exist elsewhere while the centre is still stable.

Solution 3.

Since S² − D²/4 = g²u², the bracket can be rewritten without approximation:

S − D/2 = g²u²/(S + D/2).

Hence

E(u) = u² [K/2 − 2g²/(S + D/2)].

At u = 0 the sum S + D/2 equals D, and it grows with u. Two cases follow.

If K ≥ 4g²/D, the square bracket is positive for every u ≠ 0. The centred site is then the lowest point of the whole energy curve, and no distant minimum competes with it.

If K < 4g²/D, the square bracket is negative for small u. The energy falls as soon as the ion leaves the centre.

The threshold is therefore

K < 4g²/D.

It is convenient to measure the distance from it by the pure number

κ = KD/(4g²).

The site distorts for κ < 1 and stays centred for κ ≥ 1.


PROBLEM 4. How far does the ion move?

Find the displacement u₀ for κ < 1 and show that it is a minimum.

Solution 4.

Because dS/du = g²u/S, the slope of the energy is

dE/du = u (K − 2g²/S).

Away from the centre it vanishes when S = 2g²/K. Squaring this gives D²/4 + g²u₀² = 4g⁴/K², and so

u₀² = 4g²/K² − D²/(4g²).

The right-hand side is positive precisely when K < 4g²/D, the condition of Problem 3. Since S grows with u, the slope is negative for 0 < u < u₀ and positive for u > u₀. The point u₀ is thus the single minimum along each direction. In terms of κ,

u₀ = (2g/K) √(1 − κ²).

On approach to the threshold at fixed g and K, u₀ goes to zero continuously, as the square root of 1 − κ. In three dimensions the minima form a sphere of radius u₀: the model fixes how far the ion moves, but not which way.


PROBLEM 5. What could you measure at the minimum?

Find the energy gain, the stiffness for motion along u, and the p weight of the lone pair. Then show how to recover K, g and D from measured quantities.

Solution 5.

Insert S = 2g²/K and u₀² into E(u):

E(u₀) = 2g²/K − KD²/(8g²) − 4g²/K + D
      = −(2g²/K)(1 − κ)².

The energy gain is B = (2g²/K)(1 − κ)².

Differentiating the slope once more gives

d²E/du² = K − g²D²/(2S³).

At S = 2g²/K the last term equals Kκ², so the radial stiffness is

K_r = K(1 − κ²).

For motion at right angles to u₀ the restoring force is zero, because the minima form a sphere.

The projector on the lower level of the matrix H in Problem 2 is (1 − H/S)/2. Its p–p element is the p weight of each electron in the pair:

w = ½[1 − D/(2S)] = ½(1 − κ).

The last step uses D/(2S) = KD/(4g²) = κ.

For the inversion, let G = 2S = 4g²/K be the spacing between the two mixed levels at the minimum. Then u₀² = (G/K)(1 − κ²) = G K_r/K², which gives

K = √(G K_r)/u₀.

With K known, the other two follow:

g = ½√(GK) and D = G √(1 − K_r/K).

Within this model, a displacement, a radial stiffness and a level spacing thus determine all three parameters.


PROBLEM 6. What does spin–orbit coupling do to the threshold?

Add ζ l·s to the p orbitals, with l and s in units of ħ and 0 < ζ < D. Keep the average p level fixed, and give s and L no spin–orbit term. Find the new threshold.

Solution 6.

Take u along z. The spin-up electron of a couples to p_z↑. Spin–orbit coupling connects p_z↑ to the state with orbital projection +1 and spin down. The connecting element is ζ/√2, and the second state has the diagonal term −ζ/2. Measured from a, the two p states have the matrix

M = (  D     ζ/√2  )
    ( ζ/√2  D − ζ/2 )

whose eigenvalues are D − ζ and D + ζ/2. Second-order perturbation theory lowers the electron's energy by g²u² times the upper left element of M⁻¹. That element is

r(D) = (D − ζ/2)/[(D − ζ)(D + ζ/2)].

The spin-down electron is the time-reversed partner and gains the same energy. So r(D) takes the place of 1/D, and the centred site is unstable if

K < 4g² r(D).

To compare with the earlier threshold, multiply r(D) by D:

D r(D) = 1 + (ζ²/2)/[(D − ζ)(D + ζ/2)].

This is larger than 1. With the average p level held fixed, spin–orbit coupling therefore widens the range of K in which the centre is unstable.

The response of the bonding pair changes in the same way. In the formula for K in Problem 1, 1/(D + 2W) is replaced by r(D + 2W). Call the resulting stiffness K_ζ.


PROBLEM 7. Does the Bi(III) site in the model of Bi2O3 distort?

Use the following assumed parameters. They define a model site, and the results belong to that model.

s level below L: δ = 3 eV
s–L coupling: t = 2.5 eV
p level above L: P = 5 eV
displacement coupling: γ = 3 eV/Å
stiffness without coupling to p: K₀ = 7 eV/Å²
spin–orbit parameter: ζ = 1 eV

The mass of the Bi ion is 209 amu. Find the verdict, the displacement, the energy gain, the p weight and the radial vibration. Then test the verdict against spin–orbit coupling.

Solution 7.

First the electronic structure of the centred site, from Problem 1. The half-splitting is W = 2.92 eV, and the gap is D = 3.58 eV. The filled antibonding state has 75.7 % oxygen weight and 24.3 % Bi 6s weight. The coupling is g = 2.61 eV/Å. The response of the bonding pair reduces the stiffness from K₀ to K = 6.07 eV/Å².

Now the threshold, from Problem 3:

4g²/D = 7.61 eV/Å².

K is smaller than this, with κ = 0.798. The centred site is unstable.

Problems 4 and 5 then give, without spin–orbit coupling:

displacement: u₀ = 0.518 Å
energy gain: B = 91.3 meV per site
p weight of the lone pair: w = 10.1 %
radial stiffness: K_r = 2.20 eV/Å²
spacing of the mixed levels: G = 4.49 eV

For the vibration, hold the cage fixed and let the Bi ion move along u₀. The angular frequency is ω = √(K_r/M_Bi), with M_Bi the ion's mass. Small oscillations then have the wavenumber ω/(2πc) = 53.5 cm⁻¹.

How large would the gap have to be to keep the ion centred? At fixed g and K the threshold lies at D = 4g²/K = 4.49 eV. The model site has a gap smaller than this by 0.905 eV.

Finally, switch on spin–orbit coupling as in Problem 6. The stiffness becomes K_ζ = 6.07 eV/Å², and the threshold becomes 4g² r(D) = 7.97 eV/Å². Their ratio is 0.762, which is below the value of κ found without it. The verdict stands: with these parameters the lone pair drives the Bi(III) ion off centre, and spin–orbit coupling moves the site further into the unstable range.